\section*{Interface-State Growth by Drifting Protons in a Gate Oxide}

\section*{The problem}

A p-channel transistor is held at negative gate bias and raised temperature. At the Si/SiO$_2$ interface, holes help to break passivated silicon bonds, and each broken bond releases a proton:
\begin{equation}
\mathrm{Si\!-\!H}+h^+\rightleftharpoons \mathrm{Si}^{\bullet}+\mathrm{H}^+ .
\end{equation}
The dangling bond Si$^\bullet$ is an interface state. The oxide field drives the proton from the interface at $x=0$ towards the gate at $x=L$.

Let $N(t)$ be the number of interface states per area, $N_0$ the initial number of Si--H bonds per area, and $H(x,t)$ the number of protons per volume of oxide. The release constant $k_f$ (unit s$^{-1}$) contains the hole density, which is held fixed; $k_r$ (unit m$^3$/s) is the recapture constant. The field $E$ is constant, so the drift velocity $v=\mu E$ is constant too, with $\mu$ the mobility at that field. At $t=0$ there are no interface states and no protons. The description is a mean-field one: densities are averages over the interface. The question is how $N$ grows with time, and when the answer can be trusted.

\section*{(a) Reaction and transport}

\textit{Write the equations for $N$ and $H$. Neglect diffusion and eliminate $H$.}

\medskip\noindent\textbf{Solution.} Release is proportional to the number of intact bonds, recapture to the number of dangling bonds and to the proton density beside them:
\begin{equation}
\frac{dN}{dt}=k_f(N_0-N)-k_rN\,H(0,t). \label{react}
\end{equation}
In the oxide protons are conserved,
\begin{equation}
\frac{\partial H}{\partial t}=-\frac{\partial J}{\partial x},\qquad J=vH-D\frac{\partial H}{\partial x}, \label{trans}
\end{equation}
where $D$ is the diffusion coefficient and $J$ counts positive towards the gate.

To link the two, take a layer of thickness $\delta$ at the interface. Its proton content per area, $H\delta$, changes by the net release minus the outflow: $d(H\delta)/dt=dN/dt-J$. As $\delta\to0$ the left side vanishes, so
\begin{equation}
\frac{dN}{dt}=J(0,t). \label{bc}
\end{equation}
Without diffusion $J(0,t)=vH(0,t)$, hence $H(0,t)=(1/v)\,dN/dt$. Inserting this in (\ref{react}) and collecting the terms in $dN/dt$ gives
\begin{equation}
\frac{dN}{dt}=\frac{k_f(N_0-N)}{1+k_rN/v}. \label{ode}
\end{equation}
The numerator is the release rate. The factor $1/(1+k_rN/v)$ is therefore the fraction of released protons that escape: recapture competes at relative strength $k_rN$ with removal at strength $v$.

\section*{(b) Quasi-equilibrium}

\textit{Suppose that release and recapture nearly balance and that few bonds are broken. Find $N(t)$.}

\medskip\noindent\textbf{Solution.} Near balance means that $dN/dt$ is small compared with each of the two terms on the right of (\ref{react}). Those terms are then nearly equal. With $N\ll N_0$,
\begin{equation}
N\,H(0,t)=K,\qquad K\equiv\frac{k_f}{k_r}N_0. \label{qe}
\end{equation}
The net rate must not be set to zero; it follows from transport, $dN/dt=vH(0,t)=vK/N$. Multiplying by $N$ and integrating from $N(0)=0$,
\begin{equation}
N\frac{dN}{dt}=vK\;\Rightarrow\;\frac{N^2}{2}=vKt\;\Rightarrow\;
N(t)=\left(\frac{2k_fN_0\,\mu E\,t}{k_r}\right)^{1/2}. \label{law}
\end{equation}
The exponent is $1/2$ because the interface density falls as $1/N$ while the speed of removal stays constant. Each new dangling bond makes further escape less likely.

Equations (\ref{react})--(\ref{bc}) were also solved on a grid, with neither quasi-equilibrium nor $D=0$ assumed. In units where $K=v=1$, with $D=0.01$ and $k_r=N_0=10^5$, the grid value at $t=100$ is $0.9997$ times (\ref{law}), and the exponent between $t=50$ and $100$ is $0.5003$.

\section*{(c) Validity of quasi-equilibrium}

\textit{Integrate (\ref{ode}) without approximation. Identify the early stage and the leading corrections to (\ref{law}).}

\medskip\noindent\textbf{Solution.} Separate the variables and use
\begin{align}
\int_0^N\frac{dN'}{N_0-N'}&=-\ln\!\left(1-\frac{N}{N_0}\right),\\
\int_0^N\frac{N'\,dN'}{N_0-N'}&=\int_0^N\left(\frac{N_0}{N_0-N'}-1\right)dN'
=-N_0\ln\!\left(1-\frac{N}{N_0}\right)-N .
\end{align}
Adding the first to $k_r/v$ times the second gives
\begin{equation}
-\left(1+\frac{k_rN_0}{v}\right)\ln\!\left(1-\frac{N}{N_0}\right)-\frac{k_rN}{v}=k_ft. \label{full}
\end{equation}

For $N\ll N_0$ it is simplest to replace $N_0-N$ by $N_0$ in (\ref{ode}) before integrating:
\begin{equation}
N+\frac{k_r}{2v}N^2=k_fN_0t. \label{quad}
\end{equation}
While $k_rN/v\ll1$, the first term dominates and $N=k_fN_0t$: nearly every proton escapes. When $k_rN/v\gg1$, the second dominates and (\ref{law}) returns. Quasi-equilibrium thus requires $k_rN/v\gg1$. The two asymptotes meet where $(k_fN_0t)^2=2vk_fN_0t/k_r$, that is at
\begin{equation}
t_\times=\frac{2v}{k_rk_fN_0}. \label{tx}
\end{equation}

Let $N_s$ denote the square-root law (\ref{law}). Multiplying (\ref{quad}) by $2v/k_r$ and completing the square gives $(N+v/k_r)^2=N_s^2+(v/k_r)^2$, so at late times $N\simeq N_s-v/k_r$.

Depletion of bonds acts separately. Let $k_r\to\infty$ at fixed $k_f/k_r$ and set $y=N/N_0$. Equation (\ref{full}) becomes $-\ln(1-y)-y=vk_ft/(k_rN_0)=N_s^2/(2N_0^2)$. The left side is $y^2/2+y^3/3+\dots$, so $y^2(1+2y/3)\simeq N_s^2/N_0^2$ and $N\simeq N_s(1-y/3)$.

The local exponent is $n=d\ln N/d\ln t$. The first correction subtracts a constant from $N_s$, which raises $n$; the second subtracts a term growing as $N_s^2\propto t$, which lowers it. To leading order,
\begin{equation}
n\simeq\frac12\left(1+\frac{v}{k_rN}-\frac{N}{3N_0}\right). \label{nloc}
\end{equation}

\section*{(d) Where the protons are}

\textit{Find $H(x,t)$ without diffusion and verify that protons and interface states are equal in number.}

\medskip\noindent\textbf{Solution.} With $D=0$, (\ref{trans}) reads $\partial_tH+v\,\partial_xH=0$. Its solution is carried along unchanged: a proton at $x$ left the interface at time $t-x/v$. From (\ref{qe}) and (\ref{law}), $H(0,t)=K/N=\sqrt{K/(2vt)}$. Hence
\begin{equation}
H(x,t)=H(0,t-x/v)=\sqrt{\frac{K}{2(vt-x)}},\qquad 0<x<vt, \label{prof}
\end{equation}
and $H=0$ beyond the front at $x=vt$. The density rises towards the front, since the earliest protons left when escape was easiest. Before the front reaches the gate, the content per area is, with $s=vt-x$,
\begin{equation}
\int_0^{vt}H\,dx=\sqrt{\frac K2}\int_0^{vt}s^{-1/2}ds=\sqrt{\frac K2}\,2\sqrt{vt}=\sqrt{2Kvt}=N .
\end{equation}
The singularity at the front is integrable. It comes from using (\ref{qe}) down to $t=0$; by (\ref{ode}) the initial flux is really finite, $k_fN_0$.

Halfway to the front, (\ref{prof}) gives $H/H(0,t)=\sqrt2=1.414$. The grid solution of part (b), taken at $t=8$, gives $1.426$, which is $0.8\,\%$ higher. Part of this excess is a grid error: the cells near $x=4$ are about six times wider than $D/v$, which smears the profile. Diffusion itself accounts for less than half of the excess, about $0.3$ to $0.4\,\%$.

Suppose instead that the profile were a triangle falling from $H(0,t)$ to zero at $x=vt$. Counting protons would give $N=\tfrac12H(0,t)vt=Kvt/(2N)$, so $N=\sqrt{Kvt/2}$. The exponent is right, but the density is half of (\ref{law}). But $H(0,t)$ falls with time, and drift carries the older, higher densities ahead, so the profile must rise towards the front. The correct exponent does not vouch for the prefactor.

\section*{(e) When diffusion matters}

\textit{Find the growth law for diffusion alone in a thick oxide, and the time after which drift governs.}

\medskip\noindent\textbf{Solution.} Set $v=0$. A proton released at $x=0$ into a half-space with no loss at the interface spreads as a half-Gaussian, $(\pi Dt)^{-1/2}e^{-x^2/4Dt}$. Summing over all releases, the density at the interface is
\begin{equation}
H(0,t)=\int_0^t\frac{\dot N(t')}{\sqrt{\pi D(t-t')}}\,dt' .
\end{equation}
Try $N=At^p$, so $\dot N=pAt^{p-1}$. With $t'=ts$ the integral becomes a beta function:
\begin{align}
H(0,t)&=\frac{pA\,t^{p-1/2}}{\sqrt{\pi D}}\int_0^1s^{p-1}(1-s)^{-1/2}ds
=\frac{pA\,t^{p-1/2}}{\sqrt{\pi D}}\,\frac{\Gamma(p)\sqrt\pi}{\Gamma(p+\frac12)}\nonumber\\
&=\frac{A\,t^{p-1/2}}{\sqrt D}\,\frac{\Gamma(p+1)}{\Gamma(p+\frac12)} .
\end{align}
Quasi-equilibrium demands that $NH(0,t)\propto t^{2p-1/2}$ be constant, so $p=1/4$, and
\begin{equation}
N^2=K\sqrt{Dt}\;\frac{\Gamma(3/4)}{\Gamma(5/4)} . \label{quarter}
\end{equation}
The exponent is smaller than for drift because diffusion clears the interface ever more slowly. For $K=1$, $D=0.01$, $t=100$ the grid solution is $1.0002$ times (\ref{quarter}).

With both processes present, compare the distances $\sqrt{Dt}$ and $vt$. They are equal at $t=D/v^2$; diffusion leads before, drift after. The late correction follows from (\ref{prof}): at the interface $\partial_xH=H(0,t)/(2vt)$, so the diffusive flux $-D\,\partial_xH$ relative to the drift flux $vH(0,t)$ is $-D/(2v^2t)$. It fades as $1/t$. The grid solution shows the passage: the local exponent is $0.255$, $0.382$ and $0.501$ at $10^{-3}$, $1$ and $10^3$ times $D/v^2$. The rise is not monotonic: the exponent overshoots to about $0.51$ near $30\,D/v^2$ and returns to $1/2$ from above.

\section*{(f) Does the gate matter?}

\textit{Thin oxides are crossed quickly. Does the law survive the arrival of protons at the gate? Does an exponent of $1/2$ prove that the species is a drifting proton?}

\medskip\noindent\textbf{Solution.} In pure drift, $H(0,t)$ depends on nothing downstream, so (\ref{law}) continues after the front has arrived, whether the gate absorbs or blocks protons. With some diffusion, blocked protons form a layer at the gate. Its stationary profile has $J=0$, so $H\propto e^{vx/D}$, and its density at the interface carries the factor $e^{-vL/D}$. With $N$ blocked protons per area that density is about $(Nv/D)\,e^{-vL/D}$. Compared with $H(0,t)=K/N$, and with $N^2=2Kvt$, it is negligible while $(2v^2t/D)\,e^{-vL/D}\ll1$. For $vL/D\gg1$ the gate is therefore unimportant up to times exponentially large in $vL/D$.

Without drift the gate decides the outcome. If it blocks, the protons fill the oxide evenly at late times, $H=N/L$, and (\ref{qe}) gives a final value $N=\sqrt{KL}$. If it absorbs perfectly, the steady profile is linear, the flux is $DH(0,t)/L$, and
\begin{equation}
N\frac{dN}{dt}=\frac{DK}{L}\quad\Rightarrow\quad N=\sqrt{\frac{2DKt}{L}} . \label{sink}
\end{equation}
For $D=0.01$, $L=0.5$, $K=1$, $t=10^4$, the ratio of $N$ with a blocking gate to $N$ with an absorbing gate is $1.0000$ for $v=1$ and $0.0354$ for $v=0$. The second number agrees with $\sqrt{KL}$ divided by (\ref{sink}), which is $L/\sqrt{2Dt}$.

Equation (\ref{sink}) also answers the last question. Neutral hydrogen that is released, diffuses and is recaptured as single atoms gives $t^{1/2}$ as well in a thin oxide with a perfect sink. (If the atoms pair into H$_2$ in equilibrium, the flux varies as $1/N^2$ and the exponent is $1/3$.) The exponent is consistent with a drifting proton but does not identify it.

\section*{(g) A worked device}

\textit{Take $3.0$ nm of SiO$_2$ at $398$ K and $6.0$ MV/cm, $\mu=10^{-11}$ cm$^2$/Vs, $N_0=5\times10^{12}$ cm$^{-2}$, $k_f=2\times10^{-3}$ s$^{-1}$ and $k_r=10^{-13}$ cm$^3$/s. Find $N$ and the threshold shift after $1000$ s.}

\medskip\noindent\textbf{Solution.} The drift velocity is $v=10^{-11}\times6\times10^{6}=6\times10^{-5}$ cm/s, or $600$ nm/s, so a proton crosses the oxide in $5$ ms. With $k_f/k_r=2\times10^{10}$ cm$^{-3}$,
\begin{equation}
N_s=\sqrt{2(2\times10^{10})(5\times10^{12})(6\times10^{-5})(10^3)}\ \mathrm{cm^{-2}}
=1.095\times10^{11}\ \mathrm{cm^{-2}} .
\end{equation}
From (\ref{tx}), $t_\times=0.12$ s. Equation (\ref{full}) gives:
\begin{center}
\begin{tabular}{cccc}
$t$ (s) & $N_s$ (cm$^{-2}$) & $N$ (cm$^{-2}$) & $n$\\
$0.01$ & $3.46\times10^{8}$ & $9.28\times10^{7}$ & $0.933$\\
$1$ & $3.46\times10^{9}$ & $2.92\times10^{9}$ & $0.585$\\
$10^3$ & $1.095\times10^{11}$ & $1.082\times10^{11}$ & $0.499$\\
$10^5$ & $1.095\times10^{12}$ & $1.016\times10^{12}$ & $0.462$
\end{tabular}
\end{center}
At $1000$ s, $k_rN/v=180$ and $N/N_0=0.022$. The corrections of part (c) are $1/180=0.6\,\%$ and $0.022/3=0.7\,\%$ of $N$, which account for the gap between the two densities. In (\ref{nloc}) they nearly cancel, so the exponent passes through $1/2$ on its way down and does not settle there. The grid solution for this device, with diffusion and an absorbing gate, also gives $1.082\times10^{11}$ cm$^{-2}$.

If every interface state holds one positive charge, the threshold voltage grows in magnitude by
\begin{equation}
|\Delta V_T|=\frac{qNL}{\varepsilon}=15\ \mathrm{mV},\qquad \varepsilon=3.9\,\varepsilon_0 .
\end{equation}

\section*{(h) What a real device changes}

\textit{Size the neglected effects for these numbers. Which assumption is weakest?}

\medskip\noindent\textbf{Solution.} \textit{Hopping.} The length $kT/(qE)=0.057$ nm is shorter than an assumed hop $a=0.30$ nm, so the linear drift law fails. Let the hopping rates along and against the field be $we^{\pm u}$, with $u=qEa/(2kT)=2.62$. The mean displacement grows at the rate $v=aw(e^u-e^{-u})=2aw\sinh u$, and the variance at $2D=a^2w(e^u+e^{-u})$. Thus
\begin{equation}
\frac Dv=\frac a2\coth u=0.15\ \mathrm{nm},\qquad \frac{v}{2awu}=\frac{\sinh u}{u}=2.6 ,
\end{equation}
where $2awu$ is the velocity extrapolated from low field. Constant $E$ still means constant $v$, so the exponent survives. Had the mobility been a low-field value, $N$ would be $\sqrt{2.6}=1.6$ times larger at fixed $k_f/k_r$. Diffusion rivals drift only up to about $D/v^2=0.25$ ms. This is far below $t_\times=0.12$ s, and hardly any proton is recaptured so early, so diffusion has almost no effect on $N$ here.

\textit{Field and gate.} A charge sheet of density $N$ changes the field across it by $qN/\varepsilon$, here $0.84\,\%$ of $E$. Were all protons blocked at the gate, zero net hopping would require the densities at neighbouring sites to differ by the factor $e^{2u}=e^{qEa/kT}$. The layer then follows the Boltzmann factor $e^{qEx/kT}$. This is steeper than the $e^{vx/D}$ of part (f), because the drift-diffusion equation fails where the density changes greatly within one hop. The Boltzmann tail would add only some $10^{-16}$ to $10^{-14}$ of $H(0,t)$ at the interface, depending on where the hopping sites lie.

\textit{Recapture.} This is the weakest point. Around an absorbing sphere of radius $a$, steady diffusion has $4\pi r^2D\,dc/dr$ constant, so $c=c_\infty(1-a/r)$ and the inflow is $4\pi Da\,c_\infty$. Drift changes this inflow by a factor of order one ($1.8$ here) for a sphere in open space. At the interface, with biased hops leading away from it, the factor stays of order one if capture reaches the neighbouring sites, but falls to about $0.04$ if the proton must land on the bond's own site. A rough value for $k_r$ with bulk proton motion is therefore $4\pi Da=3.4\times10^{-19}$ cm$^3$/s, where $D=0.15\ \mathrm{nm}\times v$. It gives $k_rN/v=6\times10^{-4}$: a released proton would almost never be captured by another dangling bond. (Return to its own bond is likelier. The mean-field description leaves it out, but it can be counted as a smaller $k_f$.) By (\ref{ode}), $N$ would then closely follow $N_0(1-e^{-k_ft})$, and since $k_ft=2$ at $1000$ s, $86\,\%$ of the bonds would be broken instead of $2\,\%$. (Even at that density $k_rN/v$ is only $0.025$, but the charge sheet would change the field by a third, so the figure is only indicative.) The $k_r$ used here is $3\times10^5$ times the bulk value. Faster proton motion along the interface might supply this factor. Simply scaling the bulk formula, at equal prefactors, would require a hopping barrier lower by $kT\ln(3\times10^5)=0.43$ eV. This is an underestimate, because hops along the interface are not helped by the field and capture within a plane is less efficient; a lowering nearer $0.6$ eV is needed. Such fast motion is a conjecture, and the square-root law rests on it here.

\textit{Comparison with devices.} The thickness, temperature and field are those of an ordinary accelerated stress, at $0.6$ of a rough breakdown field of $10$ MV/cm. The mobility and bond density are rough values, and a single mobility is an idealisation, since proton transit through amorphous SiO$_2$ is known to be dispersive; $k_f$ and $k_r$ are assumed, and $k_r$ is far from what bulk motion allows. Measured long-time exponents are usually well below $1/2$, roughly $0.2$, so this model alone does not describe them. Real oxides also trap holes. The depth reached by tunnelling grows only as the logarithm of time, so this charge lowers the exponent of the total shift for a while. It does not by itself explain a steady low exponent, because growth as $t^{1/2}$ later overtakes the logarithm. For a rectangular barrier of $4.5$ eV, mass $0.4\,m_e$ and an attempt time of $10^{-13}$ s, tunnelling reaches $2.7$ nm deep within $1000$ s; with the tilt of the barrier by the field it spans the whole oxide, which hardly changes the shift below. An assumed $10^{18}$ traps per cm$^3$, all filled to that depth, would shift the threshold by $21$ mV. This is a high estimate, because traps near the gate can also exchange charge with the gate. Filling only the half of the oxide next to the interface gives $16$ mV, still comparable with the $15$ mV from interface states. With either filling, the exponent of the summed shift lies between $0.2$ and $0.25$ at $1000$ s but is already above $0.3$ at $10^4$ s.

\textit{Extrapolation.} Law (\ref{law}) would reach $N_0$ after $2.1\times10^6$ s, or $24$ days. It cannot be carried from a short test to a lifetime of years with these parameters; (\ref{full}) at least respects the finite number of bonds. The remaining values are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
TESTS (dimensionless)
drift: grid N / square-root law      0.9997
drift: exponent                      0.5003
H(x=vt/2)/H(0), grid                 1.426
triangular-profile N / grid N        0.500
diffusion: grid N / quarter law      1.0002
diffusion: exponent                  0.2499
exponent at t = 0.001 D/v^2: 0.255
exponent at t = 1 D/v^2: 0.382
exponent at t = 1000 D/v^2: 0.501
N blocking/absorbing gate, drift     1.0000
N blocking/absorbing gate, no drift  0.0354
EXAMPLE INPUTS (rough or assumed)
temperature 398 K, field 6.0 MV/cm, oxide 3.0 nm
proton mobility at this field 1.0e-11 cm2/Vs
N0 5.0e+12 cm^-2, kf 2.0e-03 1/s, kr 1.0e-13 cm3/s
hop length 0.30 nm, relative permittivity 3.9
EXAMPLE RESULTS
drift velocity 600.0 nm/s, transit time 5.00 ms
kf/kr 2.00e+10 cm^-3
D/v^2 0.253 ms, linear/root crossing 0.120 s
t (s) | N law (cm^-2) | N full (cm^-2) | local exponent
0.01 | 3.464e+08 | 9.282e+07 | 0.933
1 | 3.464e+09 | 2.915e+09 | 0.585
10 | 1.095e+10 | 1.036e+10 | 0.527
100 | 3.464e+10 | 3.397e+10 | 0.508
1000 | 1.095e+11 | 1.082e+11 | 0.499
10000 | 3.464e+11 | 3.379e+11 | 0.489
100000 | 1.095e+12 | 1.016e+12 | 0.462
At 1000 s: N from full grid equations 1.082e+11 cm^-2
kr N/v 180.3, N H(0)/[(kf/kr)(N0-N)] 0.9945
H(0) 9.00e+11 cm^-3, N/N0 0.0216
threshold shift, all states charged  15.05 mV
NEGLECTED EFFECTS (at 1000 s where time matters)
law would reach N0 at 2.08e+06 s = 24.1 days
field change if all protons stay     0.84 %
H(0) from blocked protons / H(0)     3.4e-16
kT/(qE) 0.0572 nm, hopping D/v 0.1516 nm
qE*hop/(2kT) 2.624, velocity / linear-law velocity 2.61
resulting factor in N                1.62
bulk diffusion-limited kr            3.43e-19 cm3/s
kr N/v with that bulk value          6.2e-04
assumed kr / bulk value              2.92e+05
barrier lowering needed at interface 0.43 eV
hole barrier 4.5 eV, mass 0.4 m_e, tau0 1e-13 s
hole tunnelling depth                2.68 nm
assumed hole traps 1e+18 cm^-3, all filled in that depth:
  areal density 2.68e+11 cm^-2, shift 20.6 mV
field / rough breakdown field of 10 MV/cm: 0.60
\end{verbatim}
